# Lattice-Expansion Part of the ZnO Gap Shrinkage with Temperature: test program

```python
"""
Result under test: the lattice-expansion part of the temperature slope of a gap,
    (dE/dT)_P - (dE/dT)_V = - beta * B * a
beta : volume expansion coefficient (1/K)
B    : isothermal bulk modulus (GPa)
a    : pressure coefficient of the gap at constant temperature (meV/GPa)
E, V, P, T : gap, volume, pressure, temperature.
The identity is tested on a model solid whose volume follows from a free energy.
The ZnO numbers and the main neglected effects are then evaluated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

k_eV = const.k / const.e                 # Boltzmann constant, eV/K
GPa_per_eVA3 = const.e * 1e30 / 1e9      # 1 eV/angstrom^3 in GPa

# ---------- inputs of the exercise ----------
B = 140.0          # GPa
a = 25.0           # meV/GPa
beta = 1.5e-5      # 1/K
T_room = 300.0     # K

slope = -beta * B * a                    # meV/K
volume_coefficient = -a * B / 1000.0     # dE/dlnV in eV

# ---------- model solid for the independent test ----------
V_ref = 23.8                   # angstrom^3 per formula unit
B_cold = 140.0 / GPa_per_eVA3  # eV/angstrom^3
B_prime = 4.0
theta_ref = 400.0              # Einstein temperature, K
gruneisen = 0.7
n_modes = 6


def theta(V):
    return theta_ref * (V / V_ref) ** (-gruneisen)


def occupation(V, T):
    return 1.0 / np.expm1(theta(V) / T)


def free_energy(V, T):
    cold = B_cold * V / B_prime * ((V_ref / V) ** B_prime / (B_prime - 1) + 1)
    x = theta(V) / T
    return cold + n_modes * k_eV * T * (x / 2 + np.log(-np.expm1(-x)))


def pressure(V, T):
    """Pressure in GPa."""
    cold = B_cold / B_prime * ((V_ref / V) ** B_prime - 1)
    energy = n_modes * k_eV * theta(V) * (0.5 + occupation(V, T))
    return (cold + gruneisen * energy / V) * GPa_per_eVA3


def volume(P, T):
    return brentq(lambda V: pressure(V, T) - P, 0.8 * V_ref, 1.1 * V_ref,
                  xtol=1e-13, rtol=1e-14)


def gap(V, T):
    """Model gap in meV, nonlinear in volume, with a phonon term."""
    s = np.log(V / V_ref)
    phonon = -120.0 * (V / V_ref) ** 2 * occupation(V, T)
    return 3400.0 - 3500.0 * s + 2000.0 * s ** 2 + phonon


def central(f, x, h):
    return (f(x + h) - f(x - h)) / (2 * h)


V_eq = volume(0.0, T_room)
for V_test in (0.97 * V_ref, V_eq, 1.02 * V_ref):
    P_num = -central(lambda V: free_energy(V, T_room), V_test, 1e-3)
    assert abs(P_num * GPa_per_eVA3 - pressure(V_test, T_room)) < 1e-4

slope_P = central(lambda T: gap(volume(0.0, T), T), T_room, 0.5)
slope_V = central(lambda T: gap(V_eq, T), T_room, 0.5)
beta_m = central(lambda T: volume(0.0, T), T_room, 0.5) / V_eq
B_m = -V_eq * central(lambda V: pressure(V, T_room), V_eq, 1e-3)
a_m = central(lambda P: gap(volume(P, T_room), T_room), 0.0, 0.01)
model_direct = slope_P - slope_V
model_formula = -beta_m * B_m * a_m
assert abs(model_direct / model_formula - 1) < 1e-4
thermal_pressure_m = central(lambda T: pressure(V_eq, T), T_room, 0.5)
assert abs(thermal_pressure_m / (beta_m * B_m) - 1) < 1e-4

# ---------- heating by 100 K, and change of stiffness ----------
dT = 100.0
dE_linear = slope * dT
P_equiv = -beta * B * dT
P_murnaghan = B / B_prime * (np.exp(-B_prime * beta * dT) - 1)
dE_stiffness = a * P_murnaghan
assert abs(dE_stiffness / dE_linear - 1) < 0.01

# ---------- freezing-out of the expansion below room temperature ----------


def einstein_heat(T):
    y = theta_ref / (2 * T)
    return (y / np.sinh(y)) ** 2


integral = quad(einstein_heat, 1.0, T_room)[0]
energy_closed = theta_ref / np.expm1(theta_ref / T_room)
assert abs(integral / energy_closed - 1) < 1e-6
dE_const_beta = slope * T_room
dE_frozen = slope * integral / einstein_heat(T_room)

# ---------- rough total slope and its remainder ----------
total_rough = -0.3                        # meV/K, rough size near 300 K
remainder = total_rough - slope

# ---------- shape of the cell and clamped film ----------
C11, C12, C13, C33 = 200.0, 115.0, 105.0, 210.0   # GPa, rounded
C = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])
strain_per_GPa = np.linalg.solve(C, -np.ones(3))
B_elastic = -1.0 / strain_per_GPa.sum()
assert abs(B_elastic - B) < 1e-9
assert np.ptp(strain_per_GPa) < 1e-12     # with these rounded constants, pressure keeps the shape

alpha_a, alpha_c, alpha_s = 6e-6, 3e-6, 3e-6      # 1/K, rough
assert abs(2 * alpha_a + alpha_c - beta) < 1e-15
shape_coefficient = 2000.0                # meV, trial size, either sign
shape_bulk = shape_coefficient * abs(alpha_c - alpha_a)

film_z = alpha_c + 2 * C13 / C33 * (alpha_a - alpha_s)


def elastic_energy(z):
    """Energy for strain rates in units of 1e-6 per K."""
    e = np.array([alpha_s - alpha_a, alpha_s - alpha_a, -alpha_c]) * 1e6
    e[2] += z
    return 0.5 * e @ C @ e


z_min = minimize_scalar(elastic_energy, bracket=(0.0, 10.0)).x * 1e-6
assert abs(z_min / film_z - 1) < 1e-5
film_beta = 2 * alpha_s + film_z
film_slope = -film_beta * B * a
shape_film = shape_coefficient * abs(film_z - alpha_s)

# ---------- output ----------
print("INPUTS")
print(f"bulk modulus B = {B:.0f} GPa")
print(f"gap pressure coefficient a = {a:.0f} meV/GPa")
print(f"volume expansion beta = {beta:.1e} 1/K")
print("MAIN RESULT")
print(f"volume coefficient dE/dlnV = {volume_coefficient:.2f} eV")
print(f"pressure per kelvin beta*B = {beta * B * 1000:.2f} MPa/K")
print(f"lattice-expansion slope = {slope:.4f} meV/K")
print(f"same slope = {slope * 1e-3:.3e} eV/K")
print(f"wrong slope if linear expansion is used = {slope / 3:.4f} meV/K")
print("HEATING BY 100 K")
print(f"relative volume change = {100 * beta * dT:.3f} percent")
print(f"equivalent pressure = {P_equiv:.3f} GPa")
print(f"gap change, linear = {dE_linear:.3f} meV")
print(f"gap change, Murnaghan with B'={B_prime:.0f} = {dE_stiffness:.3f} meV")
print("MODEL TEST AT 300 K")
print(f"model beta = {beta_m:.4e} 1/K")
print(f"model B = {B_m:.2f} GPa")
print(f"model a = {a_m:.3f} meV/GPa")
print(f"model slope at constant P = {slope_P:.5f} meV/K")
print(f"model slope at constant V = {slope_V:.5f} meV/K")
print(f"difference of the two slopes = {model_direct:.6f} meV/K")
print(f"-beta*B*a of the model = {model_formula:.6f} meV/K")
print("NEGLECTED EFFECTS")
print(f"rough total slope (input) = {total_rough:.1f} meV/K")
print(f"remainder at fixed volume = {remainder:.2f} meV/K")
print(f"expansion share of total = {100 * slope / total_rough:.0f} percent")
print(f"Einstein temperature (input) = {theta_ref:.0f} K")
print(f"0-300 K shift, constant beta = {dE_const_beta:.2f} meV")
print(f"0-300 K shift, Einstein beta(T) = {dE_frozen:.2f} meV")
print(f"axial expansions a, c = {alpha_a:.0e}, {alpha_c:.0e} 1/K")
print(f"trial shape coefficient = {shape_coefficient / 1000:.0f} eV")
print(f"shape effect, free crystal = +/-{shape_bulk:.4f} meV/K")
print(f"shape effect / main slope = {100 * shape_bulk / abs(slope):.0f} percent")
print("CLAMPED C-AXIS FILM")
print(f"C11, C12 = {C11:.0f}, {C12:.0f} GPa")
print(f"C13, C33 = {C13:.0f}, {C33:.0f} GPa")
print(f"bulk modulus from these = {B_elastic:.1f} GPa")
print(f"substrate expansion = {alpha_s:.0e} 1/K")
print(f"out-of-plane film expansion = {film_z:.2e} 1/K")
print(f"film volume expansion = {film_beta:.2e} 1/K")
print(f"film slope, volume part = {film_slope:.4f} meV/K")
print(f"shape effect, film = +/-{shape_film:.4f} meV/K")
print("verified")
```

It prints:

```
INPUTS
bulk modulus B = 140 GPa
gap pressure coefficient a = 25 meV/GPa
volume expansion beta = 1.5e-05 1/K
MAIN RESULT
volume coefficient dE/dlnV = -3.50 eV
pressure per kelvin beta*B = 2.10 MPa/K
lattice-expansion slope = -0.0525 meV/K
same slope = -5.250e-05 eV/K
wrong slope if linear expansion is used = -0.0175 meV/K
HEATING BY 100 K
relative volume change = 0.150 percent
equivalent pressure = -0.210 GPa
gap change, linear = -5.250 meV
gap change, Murnaghan with B'=4 = -5.234 meV
MODEL TEST AT 300 K
model beta = 1.5222e-05 1/K
model B = 137.65 GPa
model a = 26.291 meV/GPa
model slope at constant P = -0.31889 meV/K
model slope at constant V = -0.26380 meV/K
difference of the two slopes = -0.055090 meV/K
-beta*B*a of the model = -0.055090 meV/K
NEGLECTED EFFECTS
rough total slope (input) = -0.3 meV/K
remainder at fixed volume = -0.25 meV/K
expansion share of total = 18 percent
Einstein temperature (input) = 400 K
0-300 K shift, constant beta = -15.75 meV
0-300 K shift, Einstein beta(T) = -8.70 meV
axial expansions a, c = 6e-06, 3e-06 1/K
trial shape coefficient = 2 eV
shape effect, free crystal = +/-0.0060 meV/K
shape effect / main slope = 11 percent
CLAMPED C-AXIS FILM
C11, C12 = 200, 115 GPa
C13, C33 = 105, 210 GPa
bulk modulus from these = 140.0 GPa
substrate expansion = 3e-06 1/K
out-of-plane film expansion = 6.00e-06 1/K
film volume expansion = 1.20e-05 1/K
film slope, volume part = -0.0420 meV/K
shape effect, film = +/-0.0060 meV/K
verified
```
